# Choosing Beads and Checking the Saddle in a Ring-Polymer Instanton Search

A tunnelling calculation can converge to a tiny gradient and still return the wrong object. The ring may have collapsed onto the barrier top, where below the crossover temperature it has too many unstable directions. It may have rolled into the reactant or product region. Or it may be a well-shaped instanton with two negative Hessian eigenvalues, one so small that rounding hides its sign. The user has to set the number of beads $N$ and decide which eigenvalues to accept. For a symmetric Eckart barrier both choices can be derived.

## What is being optimized

A particle of mass $m$ crosses

$$V(x)=V_0\,\mathrm{sech}^2(x/a),\qquad \omega_b^2=\frac{2V_0}{ma^2}.$$

The second expression follows from $V\simeq V_0-V_0x^2/a^2$ near the top. Let $\beta=1/k_BT$, $\beta_N=\beta/N$ and

$$T_c=\frac{\hbar\omega_b}{2\pi k_B},\qquad u=\frac{T}{T_c},\qquad \beta\hbar\omega_b=\frac{2\pi}{u}.$$

The discretized imaginary-time path integral weights a closed ring by $e^{-\beta_NU_N}$, with

$$U_N=\sum_{j=1}^{N}\left[\frac{m(x_{j+1}-x_j)^2}{2\beta_N^2\hbar^2}+V(x_j)\right],\quad x_{N+1}=x_1.$$

The action is $S_N=\beta_N\hbar U_N$. With $q=x/a$ and $ma^2/V_0=2/\omega_b^2$,

$$\frac{U_N}{V_0}=\sum_j\left[\kappa(q_{j+1}-q_j)^2+\mathrm{sech}^2q_j\right],\qquad \kappa=\frac{1}{(\beta_N\hbar\omega_b)^2}=\left(\frac{Nu}{2\pi}\right)^2 .$$

The Hessian $H$ of this reduced energy has diagonal elements $4\kappa+4s_j-6s_j^2$, where $s_j=\mathrm{sech}^2q_j$, and neighbour elements $-2\kappa$. The mass-weighted Hessian is $V_0H/(ma^2)=\omega_b^2H/2$, so eigenvalues $\lambda$ of $H/2$ are in units of $\omega_b^2$.

For the collapsed ring, $q_j=0$, Fourier modes give

$$\lambda_k=4\kappa\sin^2(\pi k/N)-1\;\longrightarrow\;k^2u^2-1 .$$

In the limit $N\to\infty$, only $k=0$ is negative above $T_c$, and for $1/2<u<1$ the pair $k=\pm1$ is negative too, making three. For finite $N$ that pair turns negative slightly above $T_c$, at $u=(\pi/N)/\sin(\pi/N)$, which is 1.006 for $N=16$. The required saddle is then an extended ring.

## The continuum target

Setting the gradient of $U_N$ to zero and letting $N\to\infty$ gives $m\ddot x=V'(x)$: motion in the inverted potential, with period $\beta\hbar$. It conserves $E=V-m\dot x^2/2$. Put $y=\sinh q$, so $\dot y=\dot q\cosh q$. Multiplying the conservation law by $\cosh^2q=1+y^2$ gives

$$\tfrac12ma^2\dot y^2=V_0-E-Ey^2 .$$

This is a harmonic oscillator of frequency $\Omega=\omega_b\sqrt{E/V_0}$. The period requires $\Omega=2\pi/(\beta\hbar)=u\omega_b$, hence

$$E=V_0u^2,\qquad \sinh q=Y\cos\theta,\qquad Y^2=\frac1{u^2}-1,\qquad\theta=\frac{2\pi\tau}{\beta\hbar}.$$

For the action, $S=\int(m\dot x^2/2+V)\,d\tau=W+\beta\hbar E$, where $W=\oint\sqrt{2m(V-E)}\,|dx|$. Differentiation gives $dW/dE=-P(E)$, with period $P=(2\pi/\omega_b)\sqrt{V_0/E}$. Since $W(V_0)=0$,

$$W=\int_E^{V_0}P(E')\,dE'=\frac{4\pi}{\omega_b}\left(V_0-\sqrt{V_0E}\right).$$

At the orbit energy $W/\hbar=2\beta V_0u(1-u)$. Adding $\beta E=\beta V_0u^2$ gives

$$\frac S\hbar=\beta V_0u(2-u).$$

## Why there is one finite negative mode

The continuum Hessian, in units of $\omega_b^2$, is

$$\Lambda=-u^2\frac{d^2}{d\theta^2}+2s-3s^2,\qquad s=\mathrm{sech}^2q(\theta).$$

Its potential is even about the turning point $\theta=0$, so modes are odd or even. Odd periodic modes vanish at $0$ and $\pi$. Differentiating the equation of motion shows that $dq/d\theta$ is an odd mode with eigenvalue zero. It has no node between $0$ and $\pi$, so it is the lowest odd mode, and all other odd eigenvalues are positive.

Even modes have zero slope at $0$ and $\pi$. Release the particle at rest from $q_t$ and define $z=\partial q/\partial q_t$ at fixed $\tau$. Then $\Lambda z=0$, $z(0)=1$ and $z'(0)=0$. At the opposite turning point, differentiate the identities $q(P/2;q_t)=-q_t$ and $\dot q(P/2;q_t)=0$ with respect to $q_t$:

$$z=-1,\qquad \dot z=-\frac{\ddot q}{2}\frac{dP}{dq_t}.$$

There $\ddot q>0$. For this barrier $P=(2\pi/\omega_b)\cosh q_t$ grows with amplitude, so $\dot z<0$ and $z'/z>0$ at $\theta=\pi$. Moreover $z$ has one node: it changes sign, and two nodes would force a zero of $dq/d\theta$ between them.

To count eigenvalues, solve $\Lambda z_\lambda=\lambda z_\lambda$ with the same starting values. Differentiating with respect to $\lambda$, cross-multiplying and integrating gives

$$\frac{\partial}{\partial\lambda}\left.\frac{z_\lambda'}{z_\lambda}\right|_\pi=-\frac{1}{u^2z_\lambda(\pi)^2}\int_0^\pi z_\lambda^2\,d\theta<0 .$$

An even eigenvalue occurs when this ratio is zero. Starting from very negative $\lambda$, the ratio falls from $+\infty$ through zero to $-\infty$; a node then enters and the ratio restarts at $+\infty$. At $\lambda=0$ there is one node and the ratio is positive. One zero has been passed and the second has not. The continuum instanton therefore has one negative mode, one zero mode and otherwise positive modes.

The condition is that the period grows with amplitude. If it shrinks, the second zero has also been passed and a second negative mode appears. This was tested on $V=V_0(1-q^2-q^4/2)$ with 16 beads at $T=T_c/0.9$: the two symmetric rings had two and three negative eigenvalues. A search that climbs one mode is unsuitable there.

## The permutation mode is not exactly zero

Relabelling the beads cyclically is a discrete operation. It leaves $U_N$ unchanged but provides no continuous path of equal energy. The continuous symmetry is translation in imaginary time, which returns as $N\to\infty$.

Let $\phi$ be the phase of the beads along the orbit, and $A_N(\phi)$ the action after relaxing all other coordinates. Relabelling requires $A_N(\phi+2\pi/N)=A_N(\phi)$. Reversing the order of the beads also leaves $U_N$ unchanged, which requires $A_N(-\phi)=A_N(\phi)$ and removes the sine terms, so

$$A_N(\phi)=A_0+c_N\cos N\phi+\cdots .$$

At leading harmonic the stationary phases are $\phi=0$, with a bead at the turning point, and $\phi=\pi/N$, with two beads astride it. Their curvatures are $-N^2c_N$ and $+N^2c_N$. For even $N$, once $N$ is large enough for this harmonic to dominate and for the phase mode to be much softer than the others, one family thus has index one and the other index two.

The size of $c_N$ follows from sampling a periodic function $F(\theta)=\sum_lF_le^{il\theta}$ at $N$ equally spaced points:

$$\frac1N\sum_jF(\phi+2\pi j/N)=\sum_lF_{lN}e^{ilN\phi}.$$

Only harmonics that are multiples of $N$ survive. On the orbit, $\mathrm{sech}^2q=1/(1+Y^2\cos^2\theta)$ is singular where $Y\cos\theta=\pm i$, that is at $\theta=\pm\pi/2\pm i\sigma$ with $\sinh\sigma=1/Y$. Since $1+Y^2=1/u^2$,

$$\tanh\sigma=\frac1{\sqrt{1+Y^2}}=u,\qquad \sigma=\operatorname{artanh}u .$$

Fourier coefficients of such a function decay as $e^{-N\sigma}$, apart from a slower prefactor. The argument uses the continuum orbit, whereas the real ring is slightly deformed, so the rate needs a numerical test. Soft eigenvalues for 64, 96, 128 and 160 beads were fitted to $\ln|\lambda|=C+p\ln N-\sigma N+b/N$. At $u=0.6726$ the fit gave $\sigma=0.8154$, matching $\operatorname{artanh}u$ to four digits; at $u=0.5$ it gave $0.5493$, again matching. The fitted powers were $p=1.99$ and $2.00$. The factor $N^2$ from the curvature of $\cos N\phi$ suggests $p=2$, but this power is fitted, not proved. Four points fix the four parameters, so the fit has no residual; the test is the agreement of $\sigma$ with the prediction.

Odd $N$ behaves differently. Because $q(\theta+\pi)=-q(\theta)$ and the barrier is symmetric, $A_N(\phi+\pi)=A_N(\phi)$. For odd $N$ the term $\cos N\phi$ changes sign under this shift, so $c_N=0$ and the first possible harmonic is $2N$. This cancellation depends on the barrier's symmetry.

## How the saddle search should move

Let $e_k$ and $h_k$ be the eigenvectors and eigenvalues of $H$, and $g_k$ the gradient component along $e_k$. The step is

$$\Delta_0=+\frac{g_0}{|h_0|},\qquad \Delta_k=-\frac{g_k}{|h_k|}\quad(k>0).$$

It climbs along the lowest mode and descends along all others. Near an index-one saddle, where $h_0<0$, this is Newton's step $-g_k/h_k$. Further away it also drives a slightly stretched ring away from the collapsed state, because the $k=\pm1$ directions are descended. An exactly collapsed ring feels no force and stays where it is. The lowest mode has one sign on all beads: neighbour elements of $H$ are negative, so replacing a vector by its absolute values cannot raise $v^{\mathsf T}Hv$. Climbing it holds the ring on the barrier.

The step needs a length cap, since $g_k/|h_k|$ is large when a curvature changes sign. In the searches below the cap was $0.05a$ root mean square per bead, and $|h_k|$ was not allowed below $10^{-9}$. A cosine ring of amplitude $0.6a$ is an adequate start for this example.

A start symmetric about a turning point carries a trap. Its gradient has the same symmetry, while the soft mode is antisymmetric, so the search feels no force along the soft mode. It can converge to the index-two family. For even $N$, shifting the bead phase by half a spacing reaches the other family. For odd $N$ on a symmetric barrier the leading harmonic is $2N$, so the shift needed is a quarter of a spacing.

## How many beads the action needs

The soft mode converges exponentially, but the action does not. Let $h=\beta\hbar/N$. About the midpoint of a link, $(x_{j+1}-x_j)/h=\dot x+h^2\dddot x/24+\cdots$. The spring term therefore changes by

$$\frac m2\int\frac{h^2}{12}\dot x\,\dddot x\,d\tau=-\frac{mh^2}{24}\int\ddot x^2\,d\tau,$$

after integration by parts over a closed orbit. Sampling errors of the sums are exponentially small. The ring's own displacement, of order $h^2$, enters the stationary action only at order $h^4$. The equation of motion gives $d^2q/d\theta^2=-s\tanh q/u^2$. Using $ma^2=2V_0/\omega_b^2$ and $\beta\hbar\omega_b=2\pi/u$,

$$\frac{S_N-S}{\hbar}\simeq-\frac{\pi\beta V_0}{6N^2u^2}\int_0^{2\pi}(s^2-s^3)\,d\theta .$$

To evaluate the integrals, take

$$I(b)=\int_0^{2\pi}\frac{d\theta}{b+Y^2\cos^2\theta}=\frac{2\pi}{\sqrt{b(b+Y^2)}} .$$

Then $\int s^2d\theta=-I'(1)=\pi u(1+u^2)$ and $\int s^3d\theta=I''(1)/2=\tfrac{3\pi}4u(1+u^2)^2-\pi u^3$. Their difference is $\tfrac{\pi u}{4}(1-u^2)(1+3u^2)$, so

$$\frac{S_N-S}{\hbar}\simeq-\frac{K}{N^2},\qquad K=\frac{\pi^2\beta V_0}{24u}(1-u^2)(1+3u^2).$$

The finite ring underestimates the action and so overestimates $e^{-S/\hbar}$. For a small allowed error $\delta$ in the exponent, choose $N\gtrsim\sqrt{K/\delta}$. At low temperature $K\propto1/T^2$, so $N$ must grow as $1/T$.

## A worked case at 200 K

Take a hydrogen atom, $V_0=0.50$ eV, $a=0.040$ nm and $T=200$ K. Then $T_c=297.4$ K, $u=0.6726$ and $\beta V_0=29.01$. The orbit energy is $0.50\times0.6726^2=0.226$ eV, the turning point is 0.0380 nm from the top, and

$$S/\hbar=29.01\times0.6726\times1.3274=25.90 .$$

For the index-one family, with eigenvalues in $\omega_b^2$:

| $N$ | negative | soft | next | $S_N/\hbar$ |
|---|---|---|---|---|
| 16 | −0.2152 | $1.1\times10^{-3}$ | 0.6113 | 25.810 |
| 32 | −0.2193 | $9.9\times10^{-9}$ | 0.6111 | 25.879 |
| 64 | −0.2201 | $1.9\times10^{-19}$ | 0.6110 | 25.895 |
| 128 | −0.2203 | $1.6\times10^{-41}$ | 0.6109 | 25.900 |

Diagonalizing $\Lambda$ in a Fourier basis gives $-0.2204$ and $0.6109$ for the finite modes, the values the table approaches.

The bead formula gives $K=22.9$. At $N=64$ it predicts an action error of $-0.0056$, as found. At $N=16$ the error is $-0.091$, which makes the exponential factor about 10% too large relative to the continuum. An error of 0.01 in the exponent needs about 48 beads.

In these four cases the ring with a bead at the turning point has index two, and its soft eigenvalue is negative with nearly the same magnitude. At $N=18$ that ring has index one instead. The singularities at $\pm\pi/2$ contribute a factor $\cos(N\pi/2)$ to $c_N$, which changes sign between 16 and 18. At $N=17$ the soft eigenvalue is $-8.3\times10^{-7}$, over a thousand times smaller in magnitude than at 16, as the parity cancellation implies. Its negative sign still means at least two negative modes.

The symmetric searches in the table took 8 iterations each. A 16-bead start displaced by $0.1a$, with its phase off both symmetric positions, reached the index-one ring in 13. Descending along every mode from that start sent the ring sliding down the tail of the barrier. It stopped only when the gradient tolerance was met: 0.55 nm from the top for $10^{-11}$, 0.42 nm for $10^{-8}$.

## Reading the Hessian

The largest eigenvalue is about $4\kappa=(Nu/\pi)^2$, or 188 at $N=64$. Double precision, with relative rounding near $2\times10^{-16}$, blurs eigenvalues at roughly $4\times10^{-14}$. The true soft value, $1.9\times10^{-19}$, is far below this, so its printed sign carries no information. An incompletely converged ring blurs the soft value more. At $N=32$ a residual gradient of $3\times10^{-7}$ in reduced units, along the amplitude mode, shifts it by about $\pm1.6\times10^{-7}$, enough to reverse the sign of the true $9.9\times10^{-9}$.

The soft eigenvalues above were therefore obtained with 120-digit arithmetic; the other columns of the table need only double precision. The index came from the factorization $H=LDL^{\mathsf T}$. With $w=L^{\mathsf T}v$, $v^{\mathsf T}Hv=\sum_id_iw_i^2$. An invertible change of variables cannot alter the largest dimension on which a quadratic form is negative, so the number of negative $d_i$ equals the number of negative eigenvalues.

For routine work under the conditions derived here:

- Require one clearly negative eigenvalue whose vector has a single sign.
- Identify the soft mode by its overlap with the tangent $q_{j+1}-q_{j-1}$, not by its size alone.
- Compare it with the next eigenvalue, and check that it falls rapidly when $N$ increases within one parity. On an asymmetric barrier the fall need not be monotone: with the product side lowered by 0.10 eV, the ring with a bead at the product-side turning point gives $-2.8\times10^{-4}$, $-3.0\times10^{-5}$ and $+3.5\times10^{-5}$ at $N=17$, 19 and 21.
- If its sign is resolved and negative, shift the bead phase and search again.
- If it lies below rounding or below the residual gradient, treat it as the translation mode; a strict finite-$N$ index needs tighter convergence and higher precision.

Close to $T_c$ a second mode becomes soft. For a small ring $q=A\cos\theta$, $\mathrm{sech}^2q\simeq1-q^2+2q^4/3$, and the reduced energy per bead is

$$f(A)=1-\tfrac12(1-u^2)A^2+\tfrac14A^4 .$$

Its minimum is $A^2=1-u^2$. Since $\sum_j(\delta q_j)^2=N(\delta A)^2/2$, the amplitude eigenvalue is $f''(A)=2(1-u^2)$ to leading order. It vanishes linearly at crossover, while the phase mode is exponentially small in $N$. For finite $N$, $u^2$ is replaced by $(Nu/\pi)^2\sin^2(\pi/N)$ and the zero moves to the ring's own crossover: at $u=0.99$ a 16-bead ring gives 0.063 rather than 0.040. A size threshold alone can then confuse the two.

## What the located ring gives for a rate

With transmission $e^{-W(E)/\hbar}$, the thermal rate divided by its classical value is

$$\Gamma=\beta\int e^{\beta V_0-\beta E-W(E)/\hbar}\,dE .$$

Set $E=V_0y^2$. The exponent becomes $\beta V_0[(1-u)^2-(y-u)^2]$. Evaluating $2V_0y\,dy$ at the maximum $y=u$, and extending the Gaussian integral to infinity, gives

$$\Gamma\simeq\sqrt{4\pi\beta V_0}\,u\,e^{\beta V_0(1-u)^2}=12.84\times22.43=288 .$$

A numerical solution of the Schrödinger equation for the same barrier, averaged thermally, gives 322. The semiclassical value is 11% below it. The Gaussian extension requires the maximum to lie well below the barrier top, so this formula should not be used near $T_c$.

The parameters are illustrative, chosen with hydrogen transfer on a cold surface in mind, such as a wafer during cryogenic etching. They are round inputs, not a calculated or measured surface reaction. A real surface breaks the symmetry and couples the hydrogen to other atoms. Lowering the product plateau by 0.10 eV, with forward barrier height, $a$ and mass fixed, multiplies the exponential factor by 2.4. Raising the moving mass by 10% at fixed barrier multiplies the semiclassical $\Gamma$ by 0.58 (0.57 with the exact transmission). For a harmonic reactant well with a rough 0.40 eV level spacing, replacing the integral over energy by a sum over the levels, with the same quantum partition function dividing both, multiplies the rate by 1.75. Each exceeds the bead error at $N=64$. The last factor depends on where the lowest level falls relative to the orbit energy: it is 0.87 for a spacing of 0.25 eV and 2.2 for 0.50 eV. Tunnelling paths that cut corners in several dimensions, and dissipation into the surface, cannot be sized in this model. For deuterium $T_c$ falls to 210 K, so at 200 K its ring is already in the near-crossover regime. The full set of values is in the numerical output.

## Calculated quantities

```
barrier V0 = 0.50 eV; width a = 0.040 nm
hydrogen mass = 1837.15 electron masses
temperature = 200.0 K; crossover = 297.37 K
T/Tc = 0.67257; V0/kT = 29.0113
barrier quantum hbar omega_b = 0.16101 eV
instanton energy = 0.22618 eV
turning point = 0.03802 nm
collapsed negative modes below, above Tc = [3, 1]
Index-one ring: eigenvalues in omega_b^2, action in hbar
N=16: negative -0.215237, soft 0.001098
  next 0.611279, action 25.810070, iterations 8
N=32: negative -0.219297, soft 9.884e-9
  next 0.611104, action 25.878581, iterations 8
N=64: negative -0.220119, soft 1.865e-19
  next 0.610970, action 25.895429, iterations 8
N=128: negative -0.220324, soft 1.622e-41
  next 0.610935, action 25.899626, iterations 8
Indices and soft eigenvalues (omega_b^2), bead at / astride turn
N=16: 2, 1; -0.001097, 0.001098
N=32: 2, 1; -9.884e-9, 9.884e-9
N=64: 2, 1; -1.865e-19, 1.865e-19
N=128: 2, 1; -1.622e-41, 1.622e-41
N=17 soft eigenvalue = -8.342e-7 omega_b^2
N=18 bead-at-turn index = 1
continuum negative, next = -0.220393, 0.610924 omega_b^2
extrapolated negative, next = -0.220393, 0.610924 omega_b^2
action formula, extrapolated = 25.901024, 25.901025 hbar
largest N=128 orbit error = 6.464e-06 nm
T/Tc=0.6726: decay/bead 0.81540, artanh 0.81543, power 1.992
T/Tc=0.5000: decay/bead 0.54930, artanh 0.54931, power 2.000
unsymmetric N=16 start: 13 iterations
downhill search final mean position = 0.548 nm
hardening-barrier indices = [2, 3]
instanton tunnelling factor = 288.006
Schroedinger tunnelling factor = 322.014
instanton/Schroedinger = 0.8944
product drop 0.10 eV: exponential factor x 2.414
mass +10 %: tunnelling factor x 0.580
reactant quantum 0.40 eV: discrete/continuous rate = 1.751
deuterium crossover = 210.35 K
```
